**Equilibrium of Cl + H₂ = HCl + H near 1300 K**

The program evaluates K = p(HCl)p(H)/[p(Cl)p(H₂)], whose inverse is the Cl/HCl ratio divided by the H/H₂ ratio. It finds K = 1.239 at 1300 K, so the ratio of ratios is 0.807. It asserts that K lies between 1/2 and 2 at 1000, 1300 and 1600 K, and also at 1300 K with unextrapolated quadruple-zeta energies, which give 0.876. A sum over Morse rovibrational levels gives 1.177 and is asserted to agree with the rotor-oscillator formula within 10%. A numerical free-energy minimum is asserted to reproduce both the ratio law and the square-root law for H/H₂ within 1%. Further assertions compare the reaction enthalpy with a finite difference of ln K, and the exchange relaxation time with a nonlinear rate equation. The rough Cl spin-orbit splitting of 0.11 eV is compared with a Hartree-field estimate of 0.0934 eV, with an allowed difference of 0.025 eV. The collision parameters behind the 43.5 ns relaxation time are chosen round values.

## Numerical check

```python
"""
Result under test: in equilibrium (p_Cl/p_HCl)/(p_H/p_H2) = 1/K, where
K = p_HCl p_H/(p_Cl p_H2) belongs to Cl + H2 = HCl + H, and 1/2 < K < 2
near 1300 K.
K = f_trans f_rot f_vib f_el exp(-dE0/kT): translation, rotation, vibration,
electronic degeneracy, and ground-to-ground reaction energy dE0.
De: well depth; D0: dissociation energy from the ground level; w: vibrational
quantum; re: bond length; split: spin-orbit splitting of the Cl atom.
H2 is treated by CCSD. HCl and Cl use frozen-core CCSD(T)/cc-pVTZ with an MP2
basis correction; the HCl bond and quantum are MP2/cc-pVTZ. Energies in eV
unless noted.
"""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid
from scipy.optimize import minimize
from pyscf import gto, scf, cc, mp, lib
from pyscf.data import elements

lib.num_threads(1)
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10      # angstrom
KB = sc.k / sc.e                                           # eV/K
AMU = sc.atomic_mass / sc.m_e                              # electron masses
TORR = sc.atm / 760.0                                      # Pa
mass_h, mass_cl = elements.MASSES[1], elements.MASSES[17]  # u
mu_h2 = mass_h / 2 * AMU
mu_hcl = mass_h * mass_cl / (mass_h + mass_cl) * AMU


def mean_field(atoms, basis, spin=0):
    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def mp2_energy(mf):
    """MP2 correlation energy with the five Cl core orbitals frozen."""
    return mp.MP2(mf, frozen=5).run().e_corr


def coupled_energy(mf, frozen, tolerance):
    """CCSD correlation energy, with triples when more than two electrons."""
    kind = cc.UCCSD if mf.mol.spin else cc.CCSD
    solver = kind(mf, frozen=frozen)
    solver.conv_tol = tolerance
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    return solver.e_corr + (solver.ccsd_t() if mf.mol.nelectron > 2 else 0.0)


def bond_fit(centre, step, values, mu):
    """Bond length (bohr), quantum (eV), energy drop from centre (hartree)."""
    slope = (values[2] - values[0]) / (2 * step)
    curvature = (values[2] - 2 * values[1] + values[0]) / step**2
    shift = -slope / curvature
    assert curvature > 0 and abs(shift) < 0.03
    quantum = np.sqrt(curvature * BOHR**2 / mu) * HARTREE
    return (centre + shift) / BOHR, quantum, -slope**2 / (2 * curvature)


STEP, CENTRE_H2, CENTRE_HCL = 0.02, 0.743, 1.275           # angstrom

# H2: two electrons, so CCSD is complete within each basis.
scan = []
for shift in (-STEP, 0.0, STEP):
    mf = mean_field(f"H 0 0 0; H 0 0 {CENTRE_H2 + shift}", "cc-pvtz")
    scan.append([mf.e_tot, coupled_energy(mf, None, 1e-10)])
re_h2, w_h2, drop_h2 = bond_fit(CENTRE_H2, STEP, np.sum(scan, axis=1), mu_h2)
corr_tz = scan[1][1]
mf = mean_field(f"H 0 0 0; H 0 0 {CENTRE_H2}", "cc-pvqz")
corr_qz = coupled_energy(mf, None, 1e-8)
e_h2_qz = mf.e_tot + corr_qz + drop_h2
e_h2 = mf.e_tot + (64 * corr_qz - 27 * corr_tz) / 37 + drop_h2
e_h = mean_field("H 0 0 0", "cc-pvqz", spin=1).e_tot


def composite(mf_tz, mf_qz, mp2_tz):
    """Extrapolated and quadruple-zeta energies from an MP2 correction."""
    mp2_qz = mp2_energy(mf_qz)
    base = mf_qz.e_tot + coupled_energy(mf_tz, 5, 1e-7) - mp2_tz
    return base + (64 * mp2_qz - 27 * mp2_tz) / 37, base + mp2_qz


# HCl and Cl.
fields = [mean_field(f"Cl 0 0 0; H 0 0 {CENTRE_HCL + shift}", "cc-pvtz")
          for shift in (-STEP, 0.0, STEP)]
mp2_scan = [mp2_energy(mf) for mf in fields]
re_hcl, w_hcl, drop_hcl = bond_fit(
    CENTRE_HCL, STEP, [mf.e_tot + e for mf, e in zip(fields, mp2_scan)], mu_hcl)
e_hcl, e_hcl_qz = composite(
    fields[1], mean_field(f"Cl 0 0 0; H 0 0 {CENTRE_HCL}", "cc-pvqz"),
    mp2_scan[1])
atom_tz = mean_field("Cl 0 0 0", "cc-pvtz", spin=1)
e_cl, e_cl_qz = composite(atom_tz, mean_field("Cl 0 0 0", "cc-pvqz", spin=1),
                          mp2_energy(atom_tz))
de_h2 = (2 * e_h - e_h2) * HARTREE
de_h2_qz = (2 * e_h - e_h2_qz) * HARTREE
de_hcl = (e_h + e_cl - e_hcl - drop_hcl) * HARTREE
de_hcl_qz = (e_h + e_cl_qz - e_hcl_qz - drop_hcl) * HARTREE

# Rough spin-orbit input, checked with the Hartree field of the chloride ion.
split = 0.11
ion = gto.M(atom="Cl 0 0 0", basis="cc-pvtz", charge=-1, verbose=0)
ion_mf = scf.RHF(ion).run(conv_tol=1e-10)
radius = np.geomspace(1e-5, 25, 4000)
points = np.column_stack([radius, 0 * radius, 0 * radius])
ao = ion.eval_gto("GTOval_sph", points)
density = ((ao @ ion_mf.make_rdm1()) * ao).sum(axis=1)
enclosed = cumulative_trapezoid(4 * np.pi * radius**2 * density, radius,
                                initial=0)
assert abs(enclosed[-1] - 18) < 0.01
radial_sq = 4 * np.pi / 3 * ((ao @ ion_mf.mo_coeff[:, 6:9])**2).sum(axis=1)
zeta = sc.fine_structure**2 / 2 * trapezoid(
    radial_sq * (17 - enclosed) / radius, radius)
split_field = 1.5 * zeta * HARTREE
# The Hartree field omits exchange and spin-other-orbit terms.
assert abs(split_field - split) < 0.025

d0_h2 = de_h2 - w_h2 / 2
d0_hcl = de_hcl - w_hcl / 2 - split / 3
de0 = d0_h2 - d0_hcl
de0_qz = de0 + (de_h2_qz - de_hcl_qz) - (de_h2 - de_hcl)
# Rough measured sizes, two figures each, guard the electronic calculation.
assert abs(d0_h2 - 4.5) < 0.1 and abs(d0_hcl - 4.4) < 0.1


def factors(temp):
    kt = KB * temp
    trans = ((mass_h + mass_cl) * mass_h / (mass_cl * 2 * mass_h))**1.5
    rot = 2 * mu_hcl * re_hcl**2 / (mu_h2 * re_h2**2)
    vib = (1 - np.exp(-w_h2 / kt)) / (1 - np.exp(-w_hcl / kt))
    elec = 2 / (4 + 2 * np.exp(-split / kt))
    return np.array([trans, rot, vib, elec])


def equilibrium_constant(temp, reaction_energy=de0):
    return factors(temp).prod() * np.exp(-reaction_energy / (KB * temp))


T = 1300.0
kt = KB * T
parts = factors(T)
prefactor = parts.prod()
K = equilibrium_constant(T)
K_qz = equilibrium_constant(T, de0_qz)
K_cold, K_hot = equilibrium_constant(1000.0), equilibrium_constant(1600.0)
for value in (K, K_qz, K_cold, K_hot):
    assert 0.5 < value < 2
low_energy, high_energy = kt * np.log(prefactor / 2), kt * np.log(2 * prefactor)
K_no_so = prefactor / parts[3] * (2 / 6) * np.exp(-(de0 - split / 3) / kt)


# Direct sum over rovibrational levels of Morse curves.
def level_sum(depth, quantum, re, mu, homonuclear):
    r = np.arange(0.4, 6.4, 0.05)
    diff = np.subtract.outer(np.arange(r.size), np.arange(r.size))
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3,
                       2 * (-1.0)**np.abs(diff) / safe**2) / (2 * mu * 0.05**2)
    depth_au = depth / HARTREE
    a = (quantum / HARTREE) * np.sqrt(mu / (2 * depth_au))
    morse = depth_au * (1 - np.exp(-a * (r - re)))**2
    total = 0.0
    for j in range(56):
        levels = np.linalg.eigvalsh(
            kinetic + np.diag(morse + j * (j + 1) / (2 * mu * r**2)))
        weight = (0.75 if j % 2 else 0.25) if homonuclear else 1.0
        total += weight * (2 * j + 1) * np.exp(-levels * HARTREE / kt).sum()
    return total


sum_h2 = level_sum(de_h2, w_h2, re_h2, mu_h2, True)
sum_hcl = level_sum(de_hcl, w_hcl, re_hcl, mu_hcl, False)
K_levels = (parts[0] * parts[3] * sum_hcl / sum_h2
            * np.exp(-(de_h2 - de_hcl + split / 3) / kt))
# The formula neglects anharmonicity, stretching and quantum rotation.
assert abs(K_levels / K - 1) < 0.10
assert 0.5 < K_levels < 2

# Reaction enthalpy: slope of ln K against explicit mean energies.
enthalpy = kt * T * (np.log(equilibrium_constant(T + 1))
                     - np.log(equilibrium_constant(T - 1))) / 2
mean_vib = [w / np.expm1(w / kt) for w in (w_hcl, w_h2)]
mean_el = split * 2 * np.exp(-split / kt) / (4 + 2 * np.exp(-split / kt))
enthalpy_sum = de0 + mean_vib[0] - mean_vib[1] - mean_el
assert abs(enthalpy - enthalpy_sum) < 1e-5


# Dissociation constants in Pa, then a numerical free-energy minimum.
def dissociation(mu, re, quantum, symmetry, atom_weight, d0):
    trans = (2 * np.pi * mu * sc.m_e * sc.k * T / sc.h**2)**1.5
    rot = 2 * mu * re**2 * (kt / HARTREE) / symmetry
    vib = 1 / (1 - np.exp(-quantum / kt))
    return sc.k * T * trans * atom_weight / (rot * vib) * np.exp(-d0 / kt)


pressure, hcl_share = 760 * TORR, 0.01
k_h2 = dissociation(mu_h2, re_h2, w_h2, 2, 4, d0_h2)
k_hcl = dissociation(mu_hcl, re_hcl, w_hcl, 1,
                     2 * (4 + 2 * np.exp(-split / kt)), d0_hcl)
pot_h = -0.5 * np.log(k_h2 / pressure)
pot_cl = -np.log(k_hcl / pressure) - pot_h
LD = np.longdouble
share = LD(hcl_share)
reference = (1 - share) * np.log(1 - share) + share * np.log(share)


def amounts(logs):
    x, y = np.exp(LD(logs[0])), np.exp(LD(logs[1]))
    return np.array([1 - share - x, 2 * x + y, share - y, y], dtype=LD)


def free_energy(logs):
    n = amounts(logs)
    potential = np.array([0, pot_h, 0, pot_cl], dtype=LD)
    value = (n * (potential + np.log(n / n.sum()))).sum()
    return float((value - reference) * LD(1e9))


found = minimize(free_energy, np.log([1e-6, 1e-8]), method="Nelder-Mead",
                 options={"xatol": 1e-6, "fatol": 1e-7, "maxiter": 2000,
                          "maxfev": 4000})
n_h2, n_h, n_hcl, n_cl = (float(v) for v in amounts(found.x))
ratio_h, ratio_cl = n_h / n_h2, n_cl / n_hcl
ratio_h_law = np.sqrt(k_h2 / ((1 - hcl_share) * pressure))
assert abs(ratio_h / ratio_h_law - 1) < 0.01
assert abs(ratio_cl / ratio_h * K - 1) < 0.01

# Exchange kinetics with round collision parameters.
cross_section, barrier, steric = 10.0, 0.25, 0.1    # angstrom^2, eV, none
diffusivity = 20.0                                  # cm^2/s
mu_pair = mass_cl * 2 * mass_h / (mass_cl + 2 * mass_h) * sc.atomic_mass
speed = np.sqrt(8 * sc.k * T / (np.pi * mu_pair))
rate = steric * cross_section * 1e-20 * speed * np.exp(-barrier / kt)
gas_density = pressure / (sc.k * T)
total_rate = (1 - hcl_share) + hcl_share / K
tau = 1 / (rate * gas_density * total_rate)
lag_length = np.sqrt(diffusivity * 1e-4 * tau) * 1e6
start_h, start_cl = 100 * n_h, n_cl


def progress(time, xi):
    return ((start_cl - xi) * (n_h2 - xi)
            - (n_hcl + xi) * (start_h + xi) / K) / total_rate


run = solve_ivp(progress, (0, 30), [0.0], t_eval=[1, 30], method="LSODA",
                rtol=1e-9, atol=1e-16)
xi_one, xi_end = run.y[0]
remaining = 1 - xi_one / xi_end
# Small depletion of the major species changes the linear law slightly.
assert abs(remaining - np.exp(-1)) < 0.01
shifted_ratio = ((start_cl - xi_end) / (n_hcl + xi_end)
                 / ((start_h + xi_end) / (n_h2 - xi_end)))
assert abs(shifted_ratio * K - 1) < 0.001
nonideal = gas_density * 2 * np.pi / 3 * (3e-10)**3

print(f"temperature = {T:.0f} K; kT = {kt:.4f} eV")
print(f"total pressure = {pressure / TORR:.0f} Torr; HCl share = {hcl_share:.2f}")
print(f"masses H, Cl = {mass_h:.3f}, {mass_cl:.3f} u")
print(f"bond lengths H2, HCl = {re_h2*BOHR:.4f}, {re_hcl*BOHR:.4f} angstrom")
print(f"vibrational quanta H2, HCl = {w_h2:.4f}, {w_hcl:.4f} eV")
print(f"De extrapolated H2, HCl = {de_h2:.4f}, {de_hcl:.4f} eV")
print(f"De at quadruple-zeta level H2, HCl = {de_h2_qz:.4f}, {de_hcl_qz:.4f} eV")
print(f"Cl splitting, rough input = {split:.2f} eV")
print(f"Cl splitting, Hartree-field check = {split_field:.4f} eV")
print(f"D0 H2, HCl = {d0_h2:.4f}, {d0_hcl:.4f} eV")
print(f"reaction energy dE0 = {de0:.4f} eV; quadruple-zeta = {de0_qz:.4f} eV")
print(f"reaction enthalpy at 1300 K = {enthalpy:.4f} eV")
print(f"mean vibrational energy HCl, H2 = {mean_vib[0]:.4f}, {mean_vib[1]:.4f} eV")
print(f"mean electronic energy Cl = {mean_el:.4f} eV")
print(f"translation factor = {parts[0]:.4f}")
print(f"rotation factor = {parts[1]:.3f}")
print(f"vibration factor = {parts[2]:.4f}")
print(f"electronic factor = {parts[3]:.4f}")
print(f"prefactor F = {prefactor:.3f}")
print(f"Boltzmann factor = {np.exp(-de0 / kt):.3f}")
print(f"K = {K:.3f}; ratio of ratios 1/K = {1 / K:.3f}")
print(f"dE0 window for factor two = {low_energy:.4f} to {high_energy:.4f} eV")
print(f"K from rovibrational level sums = {K_levels:.3f}")
print(f"K with quadruple-zeta energies = {K_qz:.3f}")
print(f"K without spin-orbit coupling = {K_no_so:.3f}")
print(f"K at 1000 K, 1600 K = {K_cold:.3f}, {K_hot:.3f}")
print(f"K1 = pH^2/pH2 = {k_h2 / TORR:.3e} Torr")
print(f"K2 = pH pCl/pHCl = {k_hcl / TORR:.3e} Torr")
print(f"H/H2 from free-energy minimum = {ratio_h:.3e}")
print(f"H/H2 from square-root law = {ratio_h_law:.3e}")
print(f"Cl/HCl from free-energy minimum = {ratio_cl:.3e}")
print(f"ratio of ratios from minimum = {ratio_cl / ratio_h:.3f}")
print(f"partial pressure H = {n_h * pressure / TORR:.3e} Torr")
print(f"partial pressure Cl = {n_cl * pressure / TORR:.3e} Torr")
print(f"collision cross-section = {cross_section:.0f} angstrom^2")
print(f"collision barrier = {barrier:.2f} eV; steric factor = {steric:.1f}")
print(f"mean relative speed = {speed * 100:.3e} cm/s")
print(f"forward rate constant = {rate * 1e6:.3e} cm^3/s")
print(f"gas number density = {gas_density * 1e-6:.3e} cm^-3")
print(f"exchange relaxation time = {tau * 1e9:.1f} ns")
print(f"assumed radical diffusivity = {diffusivity:.0f} cm^2/s")
print(f"diffusion length in that time = {lag_length:.1f} micrometre")
print(f"deviation left after one relaxation time = {remaining:.4f}")
print(f"ratio of ratios, H started 100-fold high = {shifted_ratio:.3f}")
print(f"non-ideality, density times 3-angstrom-core b = {nonideal:.2e}")
print("verified")
```

Output:

```
temperature = 1300 K; kT = 0.1120 eV
total pressure = 760 Torr; HCl share = 0.01
masses H, Cl = 1.008, 35.450 u
bond lengths H2, HCl = 0.7431, 1.2737 angstrom
vibrational quanta H2, HCl = 0.5463, 0.3771 eV
De extrapolated H2, HCl = 4.7513, 4.6600 eV
De at quadruple-zeta level H2, HCl = 4.7322, 4.6020 eV
Cl splitting, rough input = 0.11 eV
Cl splitting, Hartree-field check = 0.0934 eV
D0 H2, HCl = 4.4781, 4.4348 eV
reaction energy dE0 = 0.0434 eV; quadruple-zeta = 0.0822 eV
reaction enthalpy at 1300 K = 0.0353 eV
mean vibrational energy HCl, H2 = 0.0135, 0.0042 eV
mean electronic energy Cl = 0.0174 eV
translation factor = 0.3687
rotation factor = 11.429
vibration factor = 1.0279
electronic factor = 0.4211
prefactor F = 1.824
Boltzmann factor = 0.679
K = 1.239; ratio of ratios 1/K = 0.807
dE0 window for factor two = -0.0103 to 0.1450 eV
K from rovibrational level sums = 1.177
K with quadruple-zeta energies = 0.876
K without spin-orbit coupling = 1.360
K at 1000 K, 1600 K = 1.130, 1.317
K1 = pH^2/pH2 = 9.846e-10 Torr
K2 = pH pCl/pHCl = 7.949e-10 Torr
H/H2 from free-energy minimum = 1.144e-06
H/H2 from square-root law = 1.144e-06
Cl/HCl from free-energy minimum = 9.235e-07
ratio of ratios from minimum = 0.807
partial pressure H = 8.607e-04 Torr
partial pressure Cl = 7.019e-06 Torr
collision cross-section = 10 angstrom^2
collision barrier = 0.25 eV; steric factor = 0.1
mean relative speed = 3.799e+05 cm/s
forward rate constant = 4.078e-12 cm^3/s
gas number density = 5.645e+18 cm^-3
exchange relaxation time = 43.5 ns
assumed radical diffusivity = 20 cm^2/s
diffusion length in that time = 9.3 micrometre
deviation left after one relaxation time = 0.3678
ratio of ratios, H started 100-fold high = 0.807
non-ideality, density times 3-angstrom-core b = 3.19e-04
verified
```
